# Domain Instability of Series-Stabilized Negative Capacitance

A model ferroelectric film 10 nm thick, in series with 2 nm of SiO2, has a stack capacitance of 2.44 µF/cm². The oxide alone has 1.73 µF/cm². The stack therefore stores more charge per volt than one of its own layers, and its unpolarized state resists any uniform change of polarization. Yet in the same state a polarization ripple of period 7.8 nm lowers the energy. The explanation lies in how the depolarizing field depends on lateral wavevector.

## Model and stability criterion

The film occupies \(0<z<t_f\) and the dielectric \(t_f<z<t_f+t_d\). Ideal metals cover the outer faces, and the interface carries no free charge. The polarization \(P(x,z)\) points along \(z\). In SI units the nonelectrostatic energy density is

\[
f=\frac a2P^2+\frac b4P^4+\frac g2(\partial_xP)^2+\frac{g_z}{2}(\partial_zP)^2, \tag{1}
\]

with \(a<0\), \(b,g>0\) and \(g_z\ge0\). No surface energy is added, so \(\partial_zP=0\) at the film faces when \(g_z>0\). The remaining response of the film is linear, with relative permittivity \(\epsilon_b\) along \(z\) and \(\epsilon_x\) in the plane. The dielectric is isotropic, with permittivity \(\epsilon_d\).

At zero voltage the electrostatic energy is \(W=\frac12\int\epsilon E^2\,dV\), with the appropriate permittivity for each component and layer. Since \(\mathbf D=\epsilon\mathbf E+\mathbf P\) is divergence-free and the metals have equal potential, \(\int\mathbf E\cdot\mathbf D\,dV=0\). Hence

\[
W=-\frac12\int E_zP\,dV. \tag{2}
\]

Consider a fluctuation proportional to \(\cos qx\) whose depolarizing field obeys \(-E_z=nP\). Equation (2) gives \(W=\frac12n\int P^2dV\). For \(g_z=0\), the quadratic energy is \(\frac12\lambda\int P^2dV\), where

\[
\lambda(q)=a+gq^2+n(q), \tag{3}
\]

and \(n(q)\) is the smallest depolarization stiffness at that wavevector. Local stability of \(P=0\) requires \(\lambda(q)>0\) for every allowed \(q\), including zero.

## Uniform fluctuations and series capacitance

At \(q=0\), zero voltage and continuity of \(D_z\) give

\[
E_ft_f+E_dt_d=0,\qquad
\epsilon_0\epsilon_bE_f+P=\epsilon_0\epsilon_dE_d. \tag{4}
\]

Substituting \(E_d=-E_ft_f/t_d\) into the second relation yields

\[
n(0)=-\frac{E_f}{P}=
\frac1{\epsilon_0(\epsilon_b+\epsilon_dt_f/t_d)}. \tag{5}
\]

A polarization that varies along \(z\) with zero mean has \(D_z=0\) at zero voltage. Its stiffness is \(1/(\epsilon_0\epsilon_b)\), which exceeds (5), so the uniform mode is the softest one at \(q=0\).

To connect (5) with capacitance, linearize the film: \(E=aP\), so \(D/E=\epsilon_0\epsilon_b+1/a=-\epsilon_0m_a\), with \(m_a=1/(\epsilon_0|a|)-\epsilon_b\). The film has negative capacitance when \(m_a>0\). The stack capacitance per area \(C\) then satisfies

\[
\frac1C=\frac{t_d}{\epsilon_0\epsilon_d}-\frac{t_f}{\epsilon_0m_a}. \tag{6}
\]

The right side is positive when \(m_a>\epsilon_dt_f/t_d\). Inserting \(m_a\) and inverting gives \(|a|<n(0)\), which is \(\lambda(0)>0\). For a film with negative capacitance, the series-capacitance condition is thus the \(q=0\) member of the family of conditions in (3).

## Depolarization at finite wavevector

Now take \(q>0\) and \(g_z=0\), and write the potential as \(\varphi(z)\cos qx\). From \(E_z=-\varphi'\) and \(-E_z=nP\) we have \(P=\varphi'/n\). The displacement amplitude in the film is

\[
D_z=-\epsilon_0\epsilon_b\varphi'+\frac{\varphi'}n
=\epsilon_0m\varphi',\qquad
m=\frac1{\epsilon_0n}-\epsilon_b. \tag{7}
\]

The in-plane part contributes \(\epsilon_0\epsilon_xq^2\varphi\) to the divergence, so

\[
m\varphi''+\epsilon_xq^2\varphi=0. \tag{8}
\]

For \(m>0\), the solution vanishing at the metal \(z=0\) is \(\varphi\propto\sin kz\), with \(k=q\sqrt{\epsilon_x/m}\). In the dielectric, \(\varphi\propto\sinh[q(t_f+t_d-z)]\), so at the interface \(D_z=\epsilon_0\epsilon_dq\coth(qt_d)\,\varphi\). Continuity of \(\varphi\) and \(D_z\) requires

\[
mk\cot(kt_f)=\epsilon_dq\coth(qt_d). \tag{9}
\]

Set \(\theta=kt_f\). Then \(m=\epsilon_xq^2t_f^2/\theta^2\) and \(mk=\epsilon_xq^2t_f/\theta\), which turns (9) into

\[
\theta\tan\theta=
\frac{\epsilon_xqt_f}{\epsilon_d}\tanh(qt_d),
\qquad 0<\theta<\frac\pi2. \tag{10}
\]

The left side rises from zero to infinity on this interval, so there is one root. Roots on later branches have larger \(\theta\), hence smaller \(m\) and larger \(n\). For \(m<0\) the film solution is a hyperbolic sine, and the two sides of the matching condition have opposite signs, so no mode exists. For \(m=0\), \(n=1/(\epsilon_0\epsilon_b)\), which is also higher. The smallest stiffness is therefore

\[
n(q)=\frac1{\epsilon_0\left(\epsilon_b+
\epsilon_xq^2t_f^2/\theta^2\right)},\qquad
P\propto\cos\!\left(\frac{\theta z}{t_f}\right)\cos qx. \tag{11}
\]

This stiffness decreases with \(q\). Multiplying (10) by \(\theta/\tan\theta\) and dividing by \(q^2\) gives

\[
\frac{\theta^2}{q^2}=
\frac{\theta}{\tan\theta}\;
\frac{\epsilon_xt_f}{\epsilon_d}\frac{\tanh(qt_d)}q. \tag{12}
\]

The root \(\theta\) grows with \(q\), because the right side of (10) grows. Both \(\theta/\tan\theta\) and \(\tanh(qt_d)/q\) then fall, so \(\theta^2/q^2\) falls and \(n\) falls with it. At large \(q\), \(\theta\to\pi/2\) and \(n\to0\). Physically, bound charges of opposite sign lie closer together at short period, and their field closes over a short lateral distance instead of crossing the dielectric.

Equations (10) and (11) were tested against a finite-element solution of Poisson's equation. Three stacks were used, with \((t_f,t_d)\) equal to (10, 2), (5, 20) and (30, 1) nm and \((\epsilon_b,\epsilon_x,\epsilon_d)\) equal to (20, 30, 3.9), (8, 100, 300) and (10, 15, 9). For wavevectors from 0.01 to 1 nm⁻¹ the largest deviation was 0.16 % of the formula value.

## The window between the two conditions

Full stability for \(g_z=0\) requires

\[
|a|<A_{\rm dom},\qquad
A_{\rm dom}=\min_{q\ge0}[gq^2+n(q)]. \tag{13}
\]

Whenever \(A_{\rm dom}<n(0)\), values of \(|a|\) between them give a state that is stable against uniform changes and unstable against domains.

A small-\(q\) expansion shows when this window must exist. Let \(r=\epsilon_xt_ft_d/\epsilon_d\), and let \(R\) be the right side of (10), so that \(R=rq^2(1-q^2t_d^2/3)\) to the order needed. From \(\theta\tan\theta=\theta^2+\theta^4/3+\cdots\) we get \(\theta^2=R-R^2/3\), hence \(1/\theta^2=(1+R/3)/R\). Therefore

\[
\frac{\epsilon_xq^2t_f^2}{\theta^2}
=\frac{\epsilon_dt_f}{t_d}
\left[1+\frac{q^2}{3}(t_d^2+r)\right]+O(q^4). \tag{14}
\]

The \(q^2\) part equals \(t_f(\epsilon_dt_d+\epsilon_xt_f)q^2/3\). Expanding the reciprocal in (11) gives

\[
n(q)=n(0)-g_cq^2+O(q^4),\qquad
g_c=\frac{\epsilon_0n(0)^2t_f(\epsilon_dt_d+\epsilon_xt_f)}3. \tag{15}
\]

If \(g<g_c\), then \(\lambda\) initially decreases with \(q\), and the window is nonempty. This condition is sufficient; a small-\(q\) expansion cannot exclude a lower minimum farther out.

## A bound independent of the dielectric

A variational argument shows why a better series layer may not help. For fixed \(\mathbf P\), the true displacement minimizes

\[
W[\mathbf D]=\int\frac{|\mathbf D-\mathbf P|^2}{2\epsilon}\,dV,
\qquad \nabla\cdot\mathbf D=0. \tag{16}
\]

To see this, add a divergence-free change \(\boldsymbol\delta\) to the true \(\mathbf D\). The linear term is \(\int\mathbf E\cdot\boldsymbol\delta\,dV\), which vanishes because the metals are at zero potential and the fields are periodic in \(x\). The quadratic term is positive. Any allowed trial \(\mathbf D\) thus gives an upper bound on \(W\).

Let \(K=\pi/(2t_f)\) and choose, inside the film,

\[
P=D_z=\cos(Kz)\cos(qx),\qquad
D_x=\frac Kq\sin(Kz)\sin(qx), \tag{17}
\]

with \(\mathbf D=0\) in the dielectric. The divergence vanishes, and so does \(D_z\) at \(z=t_f\). Flux enters and leaves through the metal at \(z=0\). Only \(D_x\) costs energy, and the averages of sine squared and cosine squared are equal here, so

\[
n(q)\le\frac{K^2}{\epsilon_0\epsilon_xq^2}
=\frac{\pi^2}{4\epsilon_0\epsilon_xt_f^2q^2}. \tag{18}
\]

The sum \(gq^2+K^2/(\epsilon_0\epsilon_xq^2)\) is smallest when its two terms are equal, with value \(2K\sqrt{g/(\epsilon_0\epsilon_x)}\). The same trial polarization adds \(g_zK^2\) from the gradient along \(z\). Instability is therefore assured if

\[
|a|>\frac{\pi}{t_f}\sqrt{\frac g{\epsilon_0\epsilon_x}}
+\frac{\pi^2g_z}{4t_f^2}. \tag{19}
\]

Neither \(t_d\) nor \(\epsilon_d\) appears. Increasing \(t_d\) raises the uniform stiffness (5), but cannot raise the domain threshold above this value.

An imperfect electrode may not accept the flux in (17). One can instead close it within the film, with \(P=D_z=\sin(\pi z/t_f)\cos qx\) and \(D_x=-(\pi/qt_f)\cos(\pi z/t_f)\sin qx\). Now \(D_z\) vanishes at both faces, and \(K\) is replaced by \(\pi/t_f\). The first term of (19) doubles and the second is multiplied by four. The result holds for any passive linear surroundings, since the trial field stores no energy in them.

## A capacitor outside the ferroelectric electrodes

Suppose the series capacitor is connected by a wire, or is separated from the film by an intermediate metal. The film then has an ideal metal on each face. A polarization uniform in \(z\) but varying as \(\cos qx\) is compensated locally by electrode charge: \(\varphi=0\), \(E_z=0\), and \(n=0\). Its total charge is zero, so the external capacitor does not respond. Thus

\[
\lambda(q)=a+gq^2\qquad(q>0). \tag{20}
\]

For a plate of lateral length \(L\) with free edges, the first zero-mean mode has \(q=\pi/L\). Stability requires \(L<\pi\sqrt{g/|a|}\), together with the uniform condition. Charge control by the outer circuit fixes only the mean displacement and leaves (20) unchanged.

## Numbers for a hafnia-zirconia film on SiO2

Take a remanent polarization \(P_r=20\) µC/cm² and an intrinsic coercive field \(E_c=1\) MV/cm, both rough typical values for hafnia-zirconia films. In the uniform film \(E=aP+bP^3\), so \(P_r^2=-a/b\). The slope vanishes at \(P=P_r/\sqrt3\), where \(|E|=2|a|P_r/(3\sqrt3)\). Hence

\[
a=-\frac{3\sqrt3}{2}\frac{10^8\ {\rm V/m}}{0.20\ {\rm C/m^2}}
=-1.30\times10^9\ {\rm m/F}, \tag{21}
\]

and \(b=|a|/P_r^2=3.25\times10^{10}\) m⁵/(F C²). We use \(\epsilon_b=20\), \(\epsilon_x=30\), \(\epsilon_d=3.9\) and \(g=g_z=2\times10^{-10}\) m³/F. The gradient coefficients are rough assumptions.

In units of \(10^9\) m/F, (5) gives \(n(0)=2.86\), so \(\lambda(0)=-1.30+2.86=1.56\). The uniform test is passed with a wide margin, and the capacitance gain over the oxide is \(2.436/1.727=1.41\).

At finite \(q\), with \(g_z=0\), the minimum of (3) lies at \(q=0.804\) nm⁻¹, a period of 7.81 nm. In the same units,

\[
\lambda_{\min}=-1.299+0.129+0.135=-1.03, \tag{22}
\]

where the positive terms are \(gq^2\) and \(n(q)\). Depolarization has fallen from 2.86 to 0.135, while the gradient has cost only 0.129. The window therefore runs from \(|a|=0.265\) to 2.86, and the film lies well inside it.

With the film unchanged, replacing 2 nm of oxide by 100 nm leaves the threshold at 0.265 to three digits. The one-metal bound is 0.273 before the \(z\)-gradient term of 0.005. Including that gradient in the finite-element calculation gives a threshold of 0.269.

Two changes could restore stability. The following values assume ideal metals. At fixed film and oxide thickness and with \(g_z=0\), \(g\) would have to reach \(5.9\times10^{-9}\) m³/F, about 30 times the assumed value. Alternatively, at fixed \(g\) and 2 nm of oxide, the film would have to be thinned to about 1.9 nm with \(g_z=0\). This is about four lattice spacings, so the continuum value is only indicative. With an ideal metal on one face of the film, equation (19) guarantees instability above 2.3 nm for any dielectric. Its double-closure version does so above about 4.5 nm for any passive linear surroundings. For the externally wired capacitor, the lateral limit is 1.2 nm.

## What bias changes

A voltage that produces a uniform polarization \(P_0\) changes the local Landau stiffness to \(\partial E/\partial P=a+3bP_0^2\). The electrostatics is linear, so \(n(q)\) is unchanged. Stability against small domain fluctuations returns when \(3bP_0^2>|\lambda_{\min}|\), or

\[
P_0>\sqrt{\frac{1.034\times10^9}{3(3.248\times10^{10})}}
\ {\rm C/m^2}=10.3\ \mu{\rm C/cm^2}. \tag{23}
\]

The film's negative branch ends where \(a+3bP_0^2=0\), at \(P_r/\sqrt3=11.5\) µC/cm². With ideal electrodes, a locally stable part survives between these values, about the last 11 % of the branch in polarization. Local stability does not make the uniform state the lowest one: at the same voltage, a domain pattern of finite amplitude can have lower energy, which leaves the uniform state only metastable. Reaching this part of the branch takes 4.0 V across the stack and an oxide field of 25 MV/cm. Silicon dioxide breaks down at roughly 10 MV/cm, so this part is not usable in the example.

## The nonlinear consequence

Among uniform states at zero voltage, the energy density is \(\lambda(0)P^2/2+bP^4/4\), whose minimum is at \(P=0\). Since \(\lambda_{\min}<0\), a small ripple has lower energy than every uniform state. The quartic term keeps the energy bounded below, so the descent ends in a nonuniform state.

This was tested by relaxing \(P\) down the energy gradient on a 32 by 40 grid in \(x\) and \(z\), one period wide, from random noise of 0.1 % of \(P_r\). With \(|a|\) set to 0.8 of the threshold, the noise decayed below 0.001 % of \(P_r\). At 1.2 times the threshold, it grew beyond 2 %. With the original \(a\), the same decay and growth occurred at bias polarizations 5 % above and 5 % below (23).

For the example at zero bias, relaxation reached an rms polarization of 14.3 µC/cm² and an energy density of −4.9 MJ/m³, compared with −13.0 MJ/m³ for the bulk well. The period was held at 7.81 nm, so a different period may lie lower still. The energy gained in a cell one period square and one film thick is about 700 \(k_BT\) at 300 K. Thermal energy is thus small on this scale.

These results show that the uniform state is unstable. They do not determine the sign of the film's effective capacitance after domains have formed, which depends on how the domain pattern responds to voltage.

## Real films and the limits of the model

Real hafnia-zirconia films are usually polycrystalline, and their measured coercive field often reflects nucleation and defects. The value used for the intrinsic field is therefore a calibration of the model. A larger intrinsic field at fixed \(P_r\) would increase \(|a|\) and strengthen the domain instability. Above \(2.86/1.30=2.2\) MV/cm, \(|a|\) would exceed \(n(0)\), and this stack would fail the uniform test as well. That case is realistic. At \(P_r\) the slope \(a+3bP_r^2\) equals \(2|a|\), so the model's small-signal permittivity is \(\epsilon_b+1/(2\epsilon_0|a|)=63\), about twice the value of roughly 30 usually measured. Matching 30 with \(\epsilon_b=20\) would need \(|a|=5.6\times10^9\) m/F, which lies above the window. Whether a real film on 2 nm of oxide lies inside the window therefore depends on the calibration. The quartic uniaxial energy (1) is itself a simplification for this material.

The assumption of ideal metal electrodes moves the threshold most among the effects calculated here. A rough screening length of 0.05 nm in both metals raises it from 0.269 to 0.512, in units of \(10^9\) m/F. This is still well below \(|a|=1.30\), and below the double-closure bound of 0.565 with its gradient term. The closeness to that bound suggests that the screened metal accepts little of the ripple's flux. Screening also adds positive capacitors in series, so the gain of 1.41 belongs to ideal electrodes. The same holds for the values of \(g\) and film thickness given above for restoring stability: because screening raises the threshold, a smaller \(g\) or a thicker film is then enough.

Atomic discreteness, for a rough spacing of 0.5 nm, changes \(gq^2\) by about 1.3 % of its value at the wavevector 0.804 nm⁻¹ found for ideal electrodes. Saturated walls are more doubtful: their bulk half-width, \(\sqrt{2g/|a|}=0.55\) nm, is close to that spacing. The instability threshold does not rely on such walls, but the relaxed energy can be affected by them.

In the relaxed domain state, the largest oxide field at the centres of the grid cells is 3.6 MV/cm, below the rough breakdown field. The field at the interface itself is somewhat higher. Leakage is more restrictive. For a 3 eV barrier and a tunnelling mass of 0.4 electron masses, a low-voltage estimate that keeps only the exponential decay in the barrier gives an oxide relaxation time of about 5 µs, if the interface accepts the carriers. This time uses the oxide capacitance alone, and the omitted transmission prefactor can shorten it severalfold. It also depends exponentially on the rough inputs. The decay exponent is about 22, so raising the mass from 0.4 to 0.5, or thickening the oxide by 0.2 nm, lengthens the time about tenfold. Plausible barriers and masses spread it from below a microsecond to nearly a millisecond. On longer times interface charge can screen the polarization, and the uniform stiffness (5), which assumes no free interface charge, no longer describes a static state.

A design that seeks uniform negative capacitance around \(P=0\) in this model must therefore satisfy (13), with the \(z\)-gradient and electrode corrections included, as well as match the layer capacitances. Around a bias polarization \(P_0\), the same test with \(a\) replaced by \(a+3bP_0^2\) is necessary but covers only small fluctuations. The energy must also be compared with that of finite domain patterns at the same voltage, and the field in the dielectric must stay below breakdown. The full set of values is given in the numerical output.

## Calculated quantities

```
film thickness: 10 nm
oxide thickness: 2 nm
film background permittivity: 20 (relative)
film in-plane permittivity: 30 (relative)
oxide permittivity: 3.9 (relative)
remanent polarization: 20 uC/cm2
intrinsic coercive field: 1 MV/cm
gradient coefficients g = gz: 2e-10 m3/F
Landau a: -1.299 1e9 m/F
Landau b: 3.248 1e10 m5/(F C2)
uniform depolarization n(0): 2.859 1e9 m/F
uniform stiffness: 1.56 1e9 m/F
oxide capacitance: 1.727 uF/cm2
uniform stack capacitance: 2.436 uF/cm2
capacitance gain: 1.411 (ratio)
small-q critical g: 7.427e-08 m3/F
domain threshold for |a|: 0.2647 1e9 m/F
lowest domain stiffness: -1.034 1e9 m/F
most unstable wavevector: 0.8041 1/nm
most unstable period: 7.814 nm
n at that wavevector: 0.1354 1e9 m/F
gradient part g q^2: 0.1293 1e9 m/F
threshold with 100 nm oxide: 0.2651 1e9 m/F
one-metal bound, gz=0: 0.2726 1e9 m/F
any-surroundings bound, gz=0: 0.5452 1e9 m/F
one-metal z-gradient term: 0.004935 1e9 m/F
threshold with z gradient: 0.2692 1e9 m/F
metal screening length, rough: 0.05 nm
threshold with z gradient, screening: 0.5124 1e9 m/F
critical film thickness, this oxide: 1.895 nm
thickness bound, any oxide: 2.266 nm
thickness bound, any surroundings: 4.532 nm
g needed for stability: 5.948e-09 m3/F
needed g / example g: 29.74 (ratio)
wired-capacitor lateral limit: 1.233 nm
bias polarization at domain edge: 10.3 uC/cm2
end of negative branch: 11.55 uC/cm2
voltage at domain edge: 3.976 V
oxide field at domain edge: 24.8 MV/cm
relaxed domain rms polarization: 14.33 uC/cm2
relaxed domain energy density: -4.898 MJ/m3
bulk well energy density: -12.99 MJ/m3
peak oxide field, domain state: 3.6 MV/cm
bulk wall half-width: 0.55 nm
lattice spacing, rough: 0.5 nm
lattice correction to g q^2: 1.3 %
domain-cell energy / kT at 300 K: 7.2e+02 (ratio)
tunnel barrier, rough: 3 eV
tunnel mass, rough: 0.4 electron masses
oxide tunnelling relaxation time: 5.4 us
largest finite-element deviation: 0.16 %
```
